# Potential step of a thin InGaN back barrier and its response to changes in the stack

## Statement

A carrier-free InGaN layer of thickness $t$ between a Ga-polar GaN channel and a field-free GaN buffer lifts the conduction band edge of the buffer above that at the back of the channel by

$$\Delta_0=\frac{q\,\sigma_{\rm In}\,t}{\varepsilon}. \tag{1}$$

Here $q>0$ is the elementary charge, $\varepsilon$ the static permittivity of the layer along the growth axis, and $\sigma_{\rm In}$ the magnitude of the polarisation sheet charge on each of its faces. The step is upward although the layer has the smaller gap. The result holds for a model with these premises:

1. The stack is planar and laterally uniform, with abrupt interfaces between linear dielectrics. The $z$ axis points down, away from the surface. The channel fills $0<z<d$, the layer $d<z<d+t$, and the buffer $z>d+t$.
2. Ga-polar means that the $+c$ axis of the wurtzite crystal points to the surface. The fixed polarisation of the layer, spontaneous plus piezoelectric, is assumed to differ from that of GaN by a vector of magnitude $\sigma_{\rm In}$ along $+c$. The upper face therefore carries $+\sigma_{\rm In}$ and the lower face $-\sigma_{\rm In}$. The faces carry no other charge.
3. Channel and buffer are the same material in the same state of strain. The layer is assumed to have the smaller gap, with its conduction band edge $E_c$ lower by the same offset $U>0$ at both faces.
4. The step $\Delta$ is $E_c$ in the GaN just below the layer minus $E_c$ in the GaN just above it.

Let $F$ be the $z$ component of the electric field and $D$ its product with the local permittivity. Write $D_b$ for $D$ at the top of the buffer and $D_c$ for $D$ at the back of the channel. If the layer holds a prescribed sheet density $n_w$ of electrons, with centroid a distance $a$ below its upper face, then

$$\Delta=\frac{q}{\varepsilon}\left[(\sigma_{\rm In}+D_b)\,t+q\,n_w a\right], \tag{2}$$

$$D_c=D_b+q\,n_w. \tag{3}$$

Equation (1) is the case $n_w=0$, $D_b=0$.

## Question

The reference stack has $t$ = 2 nm of In$_x$Ga$_{1-x}$N with $x$ = 0.05 behind a channel of thickness $d$ = 20 nm. The model takes the linear laws

$$\sigma_{\rm In}=p\,x,\qquad \varepsilon=\varepsilon_0(\kappa_0+\kappa_1x),\qquad U=b\,x,$$

where $\varepsilon_0$ is the vacuum permittivity. The assumed parameters are $p$ = 0.15 C/m², $\kappa_0$ = 10, $\kappa_1$ = 5 and $b$ = 2 eV. All values below belong to this model. The reference stack has $\sigma_{\rm In}/q$ = 4.68 × 10¹² cm⁻², $U$ = 100 meV and $\Delta_0$ = 165.3 meV.

In which direction, and by how much, does the step move under each of the following changes? Each starts from the reference stack. The layer stays carrier-free and the buffer field-free unless the change says otherwise.

- **A.** The layer thickness is doubled.
- **B.** The indium fraction is doubled.
- **C.** The offset $U$ is doubled at fixed $\sigma_{\rm In}$ and $\varepsilon$.
- **D.** The channel thickness is halved.
- **E.** The polarity is reversed, with the order of the layers kept.
- **F.** Traps in the buffer take up a net charge $-qN_b$ per area, with an assumed $N_b$ = 10¹² cm⁻². The field vanishes below this charge.
- **G.** Electrons enter the layer, with an assumed density $n_w$ = 10¹² cm⁻² and an assumed centroid $a$ = 0.5 nm. The buffer stays field-free.
- **H.** The same electrons, with the same centroid, come from donors in the buffer. The field vanishes below the ionised donors.

## Answers by reasoning

The two polarisation sheets form a charged parallel-plate capacitor. Its field points down, from the positive to the negative sheet, so an electron gains potential energy as it moves towards the buffer.

**A. The step doubles.** The sheet charge fixes the field, and the same field now acts over twice the distance.

**B. The step grows by a factor slightly below 2.** The sheet charge doubles, but the permittivity also rises, because $\kappa_1>0$. The factor is $2(\kappa_0+\kappa_1x)/(\kappa_0+2\kappa_1x)$.

**C. The step is unchanged.** The band edge drops by the offset on entering the layer and recovers the same amount on leaving it.

**D. The step is unchanged.** A field-free buffer and the charge on the lower face fix the field in the layer. Neither the channel thickness nor the density of the electron gas in the channel enters.

**E. The step changes sign and keeps its size.** The two sheets exchange their signs, so the buffer band edge lies below that of the channel.

**F. The step grows by about a fifth.** The positive countercharge of the traps lies above the layer. The added field points down and crosses the whole layer, so the relative change is $qN_b/\sigma_{\rm In}$.

**G. The step grows by about a twentieth.** With a field-free buffer, the countercharge of the electrons lies above the layer. The added field points down and ends on the electrons, after a mean path $a=t/4$ inside the layer. The relative change is $qn_wa/(\sigma_{\rm In}t)$.

**H. The step shrinks by about a sixth.** The countercharge now lies below the layer. The added field points up, against the polarisation field, over a mean path $t-a$. The relative change is $-qn_w(t-a)/(\sigma_{\rm In}t)$.

## Proof

Let $u=z-d$ be the depth in the layer and $n(u)$ the electron density there, so that

$$n_w=\int_0^t n\,du,\qquad n_wa=\int_0^t u\,n\,du.$$

By Gauss's law, $D$ jumps by the sheet charge when a sheet is crossed in the direction of $z$, and $dD/du=-qn$ inside the layer. At the lower face, $D_b-\varepsilon F(t)=-\sigma_{\rm In}$. Integration upward from that face gives

$$\varepsilon F(u)=\sigma_{\rm In}+D_b+q\int_u^t n(u')\,du'. \tag{4}$$

At the upper face, $\varepsilon F(0)-D_c=\sigma_{\rm In}$, which with (4) proves (3).

An electron has the potential energy $-q\varphi$, where $F=-d\varphi/dz$, so $dE_c/dz=qF$ within each material. Adding the offsets at the two faces gives

$$\Delta=-U+q\int_0^tF\,du+U=q\int_0^tF\,du. \tag{5}$$

Exchanging the order of integration in the last term of (4) yields

$$\int_0^t du\int_u^t n(u')\,du'=\int_0^t u'\,n(u')\,du'=n_wa.$$

Inserting (4) into (5) therefore proves (2), and with it (1).

For $n_w=0$ and $D_b=0$, the band edge inside the layer, measured from that at the back of the channel, is

$$E_c(u)=-U+\frac{q\,\sigma_{\rm In}}{\varepsilon}\,u. \tag{6}$$

## Answers by calculation

Gauss's law applied to the buffer gives $D_b=qN_b$ in case F and $D_b=-qn_w$ in case H. Equation (2) then gives the following values.

| Case | Substitution | $\Delta$ (meV) | $\Delta-\Delta_0$ (meV) | $\Delta/\Delta_0$ |
|---|---|---|---|---|
| Reference | none | 165.3 | 0 | 1 |
| A | $t\to2t$ | 330.6 | +165.3 | 2 |
| B | $x\to2x$ | 322.7 | +157.4 | 1.952 |
| C | $U\to2U$ | 165.3 | 0 | 1 |
| D | $d\to d/2$ | 165.3 | 0 | 1 |
| E | $\sigma_{\rm In}\to-\sigma_{\rm In}$ | -165.3 | -330.6 | −1 |
| F | $D_b=qN_b$ | 200.6 | +35.3 | 1.214 |
| G | $n_w>0$, $D_b=0$ | 174.1 | +8.8 | 1.053 |
| H | $n_w>0$, $D_b=-qn_w$ | 138.8 | -26.5 | 0.840 |

In the reference stack the field in the layer is 0.0826 V/nm. By (6), the band edge of the layer crosses the channel level at the depth $u_0=\varepsilon U/(q\sigma_{\rm In})$ = 1.21 nm and ends 65.3 meV above it. In case C it ends 34.7 meV below that level. The band edge of the whole layer then lies below that at the back of the channel, yet the buffer is lifted by the same $\Delta_0$.

Cases G and H have the same electrons in the layer, but their steps differ by $q^2n_wt/\varepsilon$ = 35.3 meV. By (3), case G has $D_c=qn_w$ and case H has $D_c=0$. Electrons in the layer thus raise the step when their countercharge lies above the layer and lower it when their countercharge lies below.